# The Madelung Potential at a Nucleus from Data Inside a Sphere: test program

```python
"""
Result under test (Hartree atomic units, V = potential energy of an electron):
    V_M = Vbar(R) + (Z - Q)/R + integral over sphere of rho/r
V_M  : Coulomb potential at a nucleus without that nucleus' own -Z/r
Vbar : average of V over the surface of a sphere of radius R about the nucleus
Q    : number of electrons in the sphere;  rho : electron number density
The sphere contains no other nucleus.
Tests: a Hartree-Fock HF molecule, and a CaF2 crystal built from free-ion
Hartree-Fock densities.  Potentials come from analytic Gaussian integrals and
an Ewald sum; sphere quantities come from quadrature.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.spatial.distance import cdist
from scipy.special import erfc
from pyscf import gto, scf, df

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Product quadrature on the unit sphere; weights sum to one.
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
sin_nodes = np.sqrt(1 - cos_nodes**2)
directions = np.stack([np.outer(sin_nodes, np.cos(phi)).ravel(),
                       np.outer(sin_nodes, np.sin(phi)).ravel(),
                       np.repeat(cos_nodes, 48)], axis=1)
angular_weights = np.repeat(cos_weights / 2, 48) / 48


def radial_grid(radius, count, power):
    """Gauss-Legendre nodes on (0, radius), r = radius * t**power."""
    x, w = np.polynomial.legendre.leggauss(count)
    t = (x + 1) / 2
    return radius * t**power, w / 2 * radius * power * t**(power - 1)


def density(mol, dm, points):
    ao = mol.eval_gto("GTOval", np.ascontiguousarray(points))
    return np.einsum("pi,pi->p", ao @ dm, ao)


def electron_potential(mol, dm, points):
    """Integral of rho(r')/|r-r'| from analytic Gaussian integrals."""
    probes = gto.fakemol_for_charges(np.ascontiguousarray(points))
    integrals = df.incore.aux_e2(mol, probes)
    return np.einsum("ijp,ij->p", integrals, dm)


def run_rhf(**kwargs):
    mol = gto.M(verbose=0, **kwargs)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mol, mf, mf.make_rdm1()


# ---------------- molecule with a bonded, nonspherical density -------------
bond = 1.7
mol, mf, dm = run_rhf(atom=[["F", (0, 0, 0)], ["H", (0, 0, bond)]],
                      unit="Bohr", basis="def2-svp")
nuclei, charges = mol.atom_coords(), mol.atom_charges()


def molecule_surface_average(centre, radius):
    points = centre + radius * directions
    v = electron_potential(mol, dm, points)
    v = v - (charges / cdist(points, nuclei)).sum(axis=1)
    return angular_weights @ v


molecule_results = []
for site, radius in ((0, 1.0), (1, 0.5)):
    centre, z = nuclei[site], charges[site]
    r, wr = radial_grid(radius, 60, 3)
    points = centre + (r[:, None, None] * directions).reshape(-1, 3)
    rho_bar = density(mol, dm, points).reshape(len(r), -1) @ angular_weights
    enclosed = np.sum(wr * 4 * np.pi * r**2 * rho_bar)
    inverse_r = np.sum(wr * 4 * np.pi * r * rho_bar)
    v_formula = (molecule_surface_average(centre, radius)
                 + (z - enclosed) / radius + inverse_r)
    v_direct = (electron_potential(mol, dm, centre[None])[0]
                - charges[1 - site] / bond)
    assert abs(v_formula - v_direct) < 1e-6
    h = 1e-3
    slope = (molecule_surface_average(centre, radius + h)
             - molecule_surface_average(centre, radius - h)) / (2 * h)
    gauss = (z - enclosed) / radius**2
    assert abs(slope - gauss) < 1e-4      # finite-difference error of order h^2
    molecule_results.append((mol.atom_symbol(site), radius, v_formula,
                             v_direct, slope, gauss))

attraction = np.sum(dm * mol.intor("int1e_nuc"))
repulsion = np.sum(dm * mf.get_j(mol, dm)) / 2
energy_direct = attraction + repulsion + mol.energy_nuc()
half_rho_v = repulsion + attraction / 2
nuclear_part = -0.5 * sum(z * row[2] for z, row in zip(charges, molecule_results))
assert abs(energy_direct - half_rho_v - nuclear_part) < 1e-5

# ---------------- CaF2 from free-ion densities -----------------------------
a = 10.3
volume = a**3
CUT = 13.0                                  # range of ion densities, bohr
ions = {}
for name, ion_charge, basis in (("Ca", 2, "def2-tzvp"), ("F", -1, "aug-cc-pvtz")):
    ion, _, ion_dm = run_rhf(atom=[[name, (0, 0, 0)]], charge=ion_charge,
                             basis=basis)
    radii = np.arange(1.2, CUT + 0.005, 0.01)
    line = np.zeros((len(radii), 3))
    line[:, 0] = radii
    # The superposition treats ions as spherical: check two directions.
    x_dir = np.array([[1.0, 0, 0], [2.5, 0, 0]])
    diagonal = np.array([[1.0], [2.5]]) * np.ones(3) / np.sqrt(3)
    assert np.allclose(density(ion, ion_dm, x_dir),
                       density(ion, ion_dm, diagonal), rtol=1e-5)
    penetration = electron_potential(ion, ion_dm, line) - ion.nelectron / radii
    assert abs(penetration[-1]) < 1e-6
    ions[name] = dict(mol=ion, dm=ion_dm, q=ion_charge,
                      z=ion_charge + ion.nelectron,
                      n=CubicSpline(radii, density(ion, ion_dm, line)),
                      w=CubicSpline(radii, penetration),
                      own=electron_potential(ion, ion_dm, np.zeros((1, 3)))[0])

fractions = {"Ca": np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]),
             "F": np.array([[i, j, k] for i in (.25, .75) for j in (.25, .75)
                            for k in (.25, .75)])}
shifts = np.array(np.meshgrid(*[range(-2, 3)] * 3)).reshape(3, -1).T
lattice = {s: a * (f[None] + shifts[:, None]).reshape(-1, 3)
           for s, f in fractions.items()}

g_int = np.array(np.meshgrid(*[range(-8, 9)] * 3)).reshape(3, -1).T
g_int = g_int[np.any(g_int != 0, axis=1)]
structure = sum(ions[s]["q"] * np.exp(-2j * np.pi * g_int @ f.T).sum(axis=1)
                for s, f in fractions.items())
keep = np.abs(structure) > 1e-8
g_vectors, structure = 2 * np.pi / a * g_int[keep], structure[keep]
g_squared = np.sum(g_vectors**2, axis=1)


def point_ion_potential(points, eta=0.35):
    """Electron energy in the point-ion lattice; an ion at the point is omitted."""
    phi_total = np.zeros(len(points))
    for s, positions in lattice.items():
        d = cdist(points, positions)
        at_site = d < 1e-9
        safe = np.where(at_site, 1.0, d)
        terms = np.where(at_site, -2 * eta / np.sqrt(np.pi),
                         erfc(eta * safe) / safe)
        phi_total += ions[s]["q"] * terms.sum(axis=1)
    factor = 4 * np.pi / volume * np.exp(-g_squared / (4 * eta**2)) / g_squared
    phi_total += (np.exp(1j * points @ g_vectors.T) @ (factor * structure)).real
    return -phi_total


def sum_over_ions(points, centre, reach, key, skip_centre):
    """Sum a short-ranged radial ion function over the lattice."""
    total = np.zeros(len(points))
    for s, positions in lattice.items():
        distance = np.linalg.norm(positions - centre, axis=1)
        chosen = distance < CUT + reach
        if skip_centre:
            chosen &= distance > 1e-9
        for position in positions[chosen]:
            d = np.linalg.norm(points - position, axis=1)
            near = d < CUT
            total[near] += ions[s][key](d[near])
    return total


def crystal_sphere(name, centre, radius):
    ion = ions[name]
    surface = centre + radius * directions
    v = (point_ion_potential(surface)
         + sum_over_ions(surface, centre, radius, "w", False))
    r, wr = radial_grid(radius, 120, 3)
    own_n = density(ion["mol"], ion["dm"], np.outer(r, [1.0, 0, 0]))
    own_q = np.sum(wr * 4 * np.pi * r**2 * own_n)
    inverse_r = np.sum(wr * 4 * np.pi * r * own_n)
    r, wr = radial_grid(radius, 24, 1)
    points = centre + (r[:, None, None] * directions).reshape(-1, 3)
    tails = sum_over_ions(points, centre, radius, "n", True)
    tails = tails.reshape(len(r), -1) @ angular_weights
    tail_q = np.sum(wr * 4 * np.pi * r**2 * tails)
    inverse_r += np.sum(wr * 4 * np.pi * r * tails)
    average = angular_weights @ v
    monopole = (ion["z"] - own_q - tail_q) / radius
    return dict(average=average, low=v.min(), high=v.max(), q=own_q + tail_q,
                tail=tail_q, monopole=monopole, inverse=inverse_r,
                total=average + monopole + inverse_r)


print("HF molecule test, RHF/def2-SVP, bond length = %.2f bohr" % bond)
for symbol, radius, vf, vd, slope, gauss in molecule_results:
    print("%s: R = %.2f bohr, V_M sphere = %.6f, direct = %.6f hartree"
          % (symbol, radius, vf, vd))
    print("   dVbar/dR numerical = %.5f, (Z-Q)/R^2 = %.5f hartree/bohr"
          % (slope, gauss))
print("electrostatic energy, direct = %.6f hartree" % energy_direct)
print("   half integral rho V = %.6f hartree" % half_rho_v)
print("   -half sum Z V_M = %.6f hartree" % nuclear_part)
print("CaF2, superposed RHF ions, a = %.2f bohr" % a)
print("Ca-F distance = %.4f bohr" % (a * np.sqrt(3) / 4))
for name, radii_used in (("Ca", (2.3, 3.0)), ("F", (2.1, 3.0))):
    ion = ions[name]
    centre = a * fractions[name][0]
    point_part = point_ion_potential(centre[None])[0]
    assert abs(point_part - point_ion_potential(centre[None], 0.45)[0]) < 1e-8
    overlap = sum_over_ions(centre[None], centre, 0.0, "w", True)[0]
    direct = ion["own"] + point_part + overlap
    print("%s site: Z = %d, ion charge = %+d" % (name, ion["z"], ion["q"]))
    print("  own electrons at nucleus = %.6f hartree" % ion["own"])
    print("  other point ions = %.6f hartree" % point_part)
    print("  neighbour penetration = %.6f hartree" % overlap)
    print("  V_M direct = %.6f hartree = %.3f eV" % (direct, direct * HARTREE_EV))
    for radius in radii_used:
        s = crystal_sphere(name, centre, radius)
        print("  R = %.2f bohr: Q = %.6f, of which neighbour tails %.6f"
              % (radius, s["q"], s["tail"]))
        print("    V on surface: min %.5f, max %.5f hartree" % (s["low"], s["high"]))
        print("    surface average = %.6f hartree" % s["average"])
        print("    (Z-Q)/R = %.6f hartree" % s["monopole"])
        print("    integral rho/r = %.6f hartree" % s["inverse"])
        print("    V_M sphere = %.6f hartree, minus direct = %.1e"
              % (s["total"], s["total"] - direct))
        assert abs(s["total"] - direct) < 1e-5
print("tests ok")
```

Output:

```
HF molecule test, RHF/def2-SVP, bond length = 1.70 bohr
F: R = 1.00 bohr, V_M sphere = 26.567195, direct = 26.567195 hartree
   dVbar/dR numerical = 3.11119, (Z-Q)/R^2 = 3.11118 hartree/bohr
H: R = 0.50 bohr, V_M sphere = 0.916067, direct = 0.916067 hartree
   dVbar/dR numerical = 3.52831, (Z-Q)/R^2 = 3.52829 hartree/bohr
electrostatic energy, direct = -189.365167 hartree
   half integral rho V = -69.354755 hartree
   -half sum Z V_M = -120.010412 hartree
CaF2, superposed RHF ions, a = 10.30 bohr
Ca-F distance = 4.4600 bohr
Ca site: Z = 20, ion charge = +2
  own electrons at nucleus = 79.600068 hartree
  other point ions = 0.734549 hartree
  neighbour penetration = -0.008605 hartree
  V_M direct = 80.326011 hartree = 2185.782 eV
  R = 2.30 bohr: Q = 17.978808, of which neighbour tails 0.249179
    V on surface: min -0.20127, max -0.18337 hartree
    surface average = -0.188660 hartree
    (Z-Q)/R = 0.878779 hartree
    integral rho/r = 79.635892 hartree
    V_M sphere = 80.326011 hartree, minus direct = -4.2e-09
  R = 3.00 bohr: Q = 19.209836, of which neighbour tails 1.247353
    V on surface: min -0.14401, max -0.01301 hartree
    surface average = -0.031280 hartree
    (Z-Q)/R = 0.263388 hartree
    integral rho/r = 80.093903 hartree
    V_M sphere = 80.326011 hartree, minus direct = -9.6e-09
F site: Z = 9, ion charge = -1
  own electrons at nucleus = 27.046868 hartree
  other point ions = -0.395216 hartree
  neighbour penetration = -0.002182 hartree
  V_M direct = 26.649470 hartree = 725.169 eV
  R = 2.10 bohr: Q = 9.218652, of which neighbour tails 0.055314
    V on surface: min -0.16299, max 0.05015 hartree
    surface average = -0.014776 hartree
    (Z-Q)/R = -0.104120 hartree
    integral rho/r = 26.768366 hartree
    V_M sphere = 26.649470 hartree, minus direct = -9.9e-09
  R = 3.00 bohr: Q = 10.522475, of which neighbour tails 0.759074
    V on surface: min -0.93017, max 0.04743 hartree
    surface average = -0.117718 hartree
    (Z-Q)/R = -0.507492 hartree
    integral rho/r = 27.274680 hartree
    V_M sphere = 26.649470 hartree, minus direct = -1.7e-08
tests ok
```
